# Mass and Lifetime Gains in a Strained Silicon Inversion Layer: a numerical check

```python
"""Strained silicon (001) inversion layer: conductivity mass and mobility.

Result under test: 1/M = f2/mt + f4*(1/mt + 1/ml)/2, where f2 and f4 are
the density shares of the twofold and fourfold valleys, ml and mt the long
and short valley masses. The mobility gain under tensile strain is
  (mass factor) * (lifetime-mix factor) * (lifetime-change factor).
Ladder 0: two valleys with ml normal to the surface.
Ladder 1: four valleys with mt normal to the surface.
Units: eV, nm, free-electron masses; scattering rates in 1/s.
Material parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy, expit

Q = sc.e
HBAR_EV = sc.hbar / Q
H2M = sc.hbar**2 / sc.m_e / Q * 1e18          # hbar^2/m0 in eV nm^2
TEMP = 300.0
KT = sc.k * TEMP / Q
ML, MT = 0.92, 0.19
MZ = np.array([ML, MT])                       # mass normal to the surface
MD = np.array([MT, np.sqrt(ML * MT)])         # density-of-states mass
MC = np.array([MT, 2 / (1 / ML + 1 / MT)])    # in-plane conductivity mass
GV = np.array([2, 4])                         # number of valleys
N_INV, N_DEP = 0.05, 0.01                     # sheet densities, 1/nm^2
EPS_SI, EPS_OX = 11.7, 3.9
COUL = Q * 1e9 / (EPS_SI * sc.epsilon_0)      # field (V/nm) per 1/nm^2
FIELD = COUL * (N_DEP + N_INV / 2)
XI_U, C_RATIO = 9.0, 0.39                     # eV, and C12/C11
RHO, SOUND = 2330.0, 9000.0                   # kg/m^3, m/s
D_AC = 12.0                                   # eV
D_G, D_F = 8e8, 8e8                           # eV/cm
E_PH = 0.060                                  # eV
F_FINAL = np.array([[0, 4], [2, 2]])          # f-type final valleys


def strain_split(strain):
    """Rise of fourfold valleys relative to twofold valleys."""
    return XI_U * strain * (1 + 2 * C_RATIO)


def build_layer(levels, densities, dz, split):
    bottoms = np.concatenate([levels[0], levels[1] + split])
    ladder = np.repeat([0, 1], [len(levels[0]), len(levels[1])])
    prob = np.vstack(densities)
    return dict(bottoms=bottoms, ladder=ladder, prob=prob, dz=dz,
                overlap=prob @ prob.T * dz)


def airy_layer(count, split):
    """Triangular well with a hard wall at z = 0."""
    zeros = -ai_zeros(count)[0]
    dz = 0.01
    z = (np.arange(3000) + 0.5) * dz
    levels, densities = [], []
    for mass in MZ:
        length = (H2M / (2 * mass * FIELD))**(1 / 3)
        levels.append(FIELD * length * zeros)
        dens = airy(z[None, :] / length - zeros[:, None])[0]**2
        densities.append(dens / (dens.sum(axis=1, keepdims=True) * dz))
    return build_layer(levels, densities, dz, split)


def solve_levels(potential, dz, mass, count):
    """Finite-difference bound states; returns energies and densities."""
    hop = H2M / (2 * mass * dz**2)
    energy, vec = eigh_tridiagonal(
        potential + 2 * hop, -hop * np.ones(len(potential) - 1),
        select='i', select_range=(0, count - 1))
    return energy, vec.T**2 / dz


def level_density(layer, fermi, kt):
    lad = layer['ladder']
    return (GV[lad] * MD[lad] * kt / (np.pi * H2M)
            * np.logaddexp(0, (fermi - layer['bottoms']) / kt))


def fermi_level(layer, kt):
    low = layer['bottoms'].min()
    return brentq(lambda x: level_density(layer, x, kt).sum() - N_INV,
                  low - 1.0, low + 1.0, xtol=1e-13)


def hartree_layer(split, count=10):
    """Self-consistent electrostatic potential, without exchange."""
    dz = 0.1
    z = dz * np.arange(1, 401)
    potential = FIELD * z
    residual = 1.0
    for _ in range(500):
        sols = [solve_levels(potential, dz, m, count) for m in MZ]
        layer = build_layer([s[0] for s in sols], [s[1] for s in sols],
                            dz, split)
        occ = level_density(layer, fermi_level(layer, KT), KT)
        rho = occ @ layer['prob']
        inside = dz * (np.cumsum(rho) - rho / 2)
        field = COUL * (N_DEP + N_INV - inside)
        surface = COUL * (N_DEP + N_INV)
        new = dz * (np.cumsum(field) - field / 2 + surface / 2)
        residual = np.max(np.abs(new - potential))
        if residual < 1e-6:
            break
        potential = potential + 0.15 * (new - potential)
    assert residual < 1e-6
    return layer


def relaxation_rate(i, energy, layer, fermi, kt=KT, d_f=D_F, cross=1.0,
                    extra=(0.0, 0.0)):
    """Momentum relaxation rate; cross scales inter-ladder scattering."""
    lad, bottoms = layer['ladder'], layer['bottoms']
    bose = 1 / np.expm1(E_PH / kt)
    empty = expit((energy - fermi) / kt)
    up = bose * expit((energy + E_PH - fermi) / kt) / empty
    down = (bose + 1) * expit((energy - E_PH - fermi) / kt) / empty
    rate = np.zeros_like(energy) + extra[lad[i]]
    for j, bottom in enumerate(bottoms):
        same = lad[i] == lad[j]
        mass = MD[lad[j]] * sc.m_e
        inv_width = layer['overlap'][i, j] * 1e9
        if same:
            rate += ((D_AC * Q)**2 * kt * Q * mass * inv_width
                     / (sc.hbar**3 * RHO * SOUND**2)) * (energy > bottom)
        coupling = F_FINAL[lad[i], lad[j]] * d_f**2
        coupling = coupling + D_G**2 if same else coupling * cross
        pref = (coupling * (100 * Q)**2 * mass * inv_width
                / (2 * sc.hbar * RHO * E_PH * Q))
        rate += pref * (up * (energy + E_PH > bottom)
                        + down * (energy - E_PH > bottom))
    return rate


def transport(layer, kt=KT, **options):
    fermi = fermi_level(layer, kt)
    occ = level_density(layer, fermi, kt)
    steps = 8000
    kinetic = (np.arange(steps) + 0.5) * 25 * kt / steps
    share, tau_sum = np.zeros(2), np.zeros(2)
    for i, bottom in enumerate(layer['bottoms']):
        energy = bottom + kinetic
        fill = expit((fermi - energy) / kt)
        weight = kinetic * fill * (1 - fill)
        rate = relaxation_rate(i, energy, layer, fermi, kt, **options)
        tau = np.sum(weight / rate) / np.sum(weight)
        share[layer['ladder'][i]] += occ[i] / N_INV
        tau_sum[layer['ladder'][i]] += occ[i] / N_INV * tau
    mobility = Q / sc.m_e * np.sum(tau_sum / MC) * 1e4
    return dict(fermi=fermi, share=share, tau=tau_sum / share,
                mass=1 / np.sum(share / MC), mu=mobility)


def gains(a, b):
    """Factors of the mobility ratio from state a to state b."""
    start = np.sum(a['share'] * a['tau'] / MC)
    frozen = np.sum(b['share'] * a['tau'] / MC)
    mass = a['mass'] / b['mass']
    total = b['mu'] / a['mu']
    return dict(mass=mass, mix=frozen / start / mass,
                life=total * start / frozen, total=total,
                life_first=np.sum(a['share'] * b['tau'] / MC) / start)


# ---- Test: strain normal to a free surface, from the elastic energy
best = minimize_scalar(lambda e: 0.5 * (2 + e**2) + C_RATIO * (1 + 2 * e))
assert abs(XI_U * 0.01 * (1 - best.x) - strain_split(0.01)) < 1e-6

# ---- Test: subband edges and overlaps, by diagonalization
base_layer = airy_layer(1, 0.0)
z_fd = 0.05 * np.arange(1, 501)
fd = [solve_levels(FIELD * z_fd, 0.05, m, 1) for m in MZ]
fd_layer = build_layer([s[0] for s in fd], [s[1] for s in fd], 0.05, 0.0)
assert np.allclose(fd_layer['bottoms'], base_layer['bottoms'], rtol=2e-3)
assert np.allclose(fd_layer['overlap'], base_layer['overlap'], rtol=5e-3)

# ---- Test: overlap from the sum over normal phonon momentum
z_mid = (np.arange(3000) + 0.5) * base_layer['dz']
q_normal = 0.05 * np.arange(-600, 601)
product = np.sqrt(base_layer['prob'][0] * base_layer['prob'][1])
amplitude = np.exp(1j * np.outer(q_normal, z_mid)) @ product
amplitude = amplitude * base_layer['dz']
momentum_sum = np.sum(np.abs(amplitude)**2) * 0.05 / (2 * np.pi)
assert abs(momentum_sum / base_layer['overlap'][0, 1] - 1) < 2e-3

# ---- Test: relaxation rate from the full nonlinear collision sum
fermi0 = fermi_level(base_layer, KT)
states = [(lev, n, s) for lev in (0, 1) for n in range(81) for s in (-1, 1)
          if base_layer['bottoms'][0] + (n + 0.5) * E_PH / 12
          > base_layer['bottoms'][lev]]
lev, num, sign = np.array(states).T
en = base_layer['bottoms'][0] + (num + 0.5) * E_PH / 12
golden = 2 * np.pi / sc.hbar
dos = MD[lev] * sc.m_e / (2 * np.pi * sc.hbar**2) / 2   # per direction
wid = base_layer['overlap'][np.ix_(lev, lev)] * 1e9
same_lad = lev[:, None] == lev[None, :]
d_square = (F_FINAL[np.ix_(lev, lev)] * D_F**2 + same_lad * D_G**2)
d_square = d_square * (100 * Q)**2
k_inter = (golden * sc.hbar**2 * d_square / (2 * RHO * E_PH * Q)
           * dos[None, :] * wid)
k_elastic = (golden * (D_AC * Q)**2 * KT * Q / (RHO * SOUND**2)
             * dos[None, :] * wid * same_lad)
jump = num[None, :] - num[:, None]
bose0 = 1 / np.expm1(E_PH / KT)
elastic = k_elastic * (jump == 0)
out = k_inter * ((jump == 12) * bose0 + (jump == -12) * (bose0 + 1))
inn = k_inter * ((jump == 12) * (bose0 + 1) + (jump == -12) * bose0)
out, inn = out + elastic, inn + elastic


def collision(f):
    return (1 - f) * (inn @ f) - f * (out @ (1 - f))


f_eq = expit((fermi0 - en) / KT)
flow = f_eq * (out @ (1 - f_eq))
assert np.max(np.abs(collision(f_eq)) / flow) < 1e-9
odd = sign * f_eq * (1 - f_eq) * 0.1 * (1 + 0.5 * np.sin(num + 3 * lev))
linear = (collision(f_eq + odd) - collision(f_eq - odd)) / 2
rates = np.where(lev == 0, relaxation_rate(0, en, base_layer, fermi0),
                 relaxation_rate(1, en, base_layer, fermi0))
inner = num + 12 <= 80
assert np.allclose((-linear / odd)[inner], rates[inner], rtol=1e-7)


# ---- Test: density, mass and mobility from explicit k-space sums
def k_space(layer):
    fermi = fermi_level(layer, KT)
    dk, shift = 0.01, 0.05
    k = (np.arange(-400, 400) + 0.5) * dk
    kx, ky = np.meshgrid(k, k, indexing='ij')
    count = drift = response = 0.0
    for level, mx, my in ((0, MT, MT), (1, ML, MT), (1, MT, ML)):
        bottom = layer['bottoms'][level]
        energy = bottom + H2M / 2 * (kx**2 / mx + ky**2 / my)
        moved = bottom + H2M / 2 * ((kx - shift)**2 / mx + ky**2 / my)
        slope = H2M * kx / mx
        fill = expit((fermi - energy) / KT)
        count += fill.sum()
        drift += np.sum(slope * expit((fermi - moved) / KT))
        tau = 1 / relaxation_rate(level, energy, layer, fermi)
        response += np.sum(slope**2 * tau * fill * (1 - fill)) / KT
    density = 2 * 2 * count * dk**2 / (2 * np.pi)**2   # spin, valley pair
    return (density, H2M * shift * count / drift,
            response / count / HBAR_EV**2 * 1e-14)


for test_strain in (0.0, 0.002):
    layer = airy_layer(1, strain_split(test_strain))
    formula = transport(layer)
    direct = k_space(layer)
    assert abs(direct[0] / N_INV - 1) < 1e-4
    assert abs(direct[1] / formula['mass'] - 1) < 1e-4
    assert abs(direct[2] / formula['mu'] - 1) < 5e-3

# ---- Worked example
strains = (0.0, 0.002, 0.005, 0.01)
layers = [airy_layer(1, strain_split(s)) for s in strains]
runs = [transport(layer) for layer in layers]
first, last = runs[0], runs[-1]
main = gains(first, last)
limit = 1 / (1 - first['share'][1] * (1 - MT / ML) / 2)
assert main['mass'] <= limit and limit - main['mass'] < 0.01

# ---- Test: does inter-ladder scattering cause the lifetime change?
closed = gains(transport(layers[0], cross=0.0),
               transport(layers[-1], cross=0.0))
assert main['life'] > 1
assert abs(closed['life'] - 1) < 0.2 * (main['life'] - 1)

# ---- Neglected effects
split_max = strain_split(strains[-1])
many = gains(transport(airy_layer(6, 0.0)),
             transport(airy_layer(6, split_max)))
hart0 = transport(hartree_layer(0.0))
hart = gains(hart0, transport(hartree_layer(split_max)))
weak = gains(transport(layers[0], d_f=D_F / 2),
             transport(layers[-1], d_f=D_F / 2))
kt_hot = sc.k * 400 / Q
hot = gains(transport(layers[0], kt=kt_hot),
            transport(layers[-1], kt=kt_hot))
ROUGH_RMS, ROUGH_LEN, ALPHA = 0.3, 1.5, 0.5   # nm, nm, 1/eV
angle = (np.arange(2000) + 0.5) * 2 * np.pi / 2000
rough_rate, heavier = [], []
for v in (0, 1):
    k_th = np.sqrt(2 * MD[v] * KT / H2M)
    q_par = 2 * k_th * np.sin(angle / 2)
    power = (np.pi * (ROUGH_RMS * ROUGH_LEN)**2
             * np.exp(-(q_par * ROUGH_LEN)**2 / 4))
    integral = np.mean(power * (1 - np.cos(angle))) * 2 * np.pi
    rough_rate.append(MD[v] * FIELD**2 * integral
                      / (2 * np.pi * H2M * HBAR_EV))
    kin = (np.arange(4000) + 0.5) * 25 * KT / 4000
    edge = base_layer['bottoms'][v]
    occupied = expit((first['fermi'] - edge - kin) / KT)
    mean_kin = np.sum(kin * occupied) / np.sum(occupied)
    heavier.append(1 + 2 * ALPHA * (mean_kin + edge / 3))
rough0 = transport(layers[0], extra=rough_rate)
rough = gains(rough0, transport(layers[-1], extra=rough_rate))
new_mc = MC * np.array(heavier)
mass_np = np.sum(last['share'] / new_mc) / np.sum(first['share'] / new_mc)
gap = base_layer['bottoms'][1] - base_layer['bottoms'][0]
f2_boltz = 1 / (1 + GV[1] * MD[1] / (GV[0] * MD[0]) * np.exp(-gap / KT))
oxide = COUL * EPS_SI / EPS_OX * (N_DEP + N_INV) * 10

# ---- Output
print(f"T = {TEMP:.0f} K, kT = {KT*1e3:.2f} meV")
print(f"ml, mt = {ML}, {MT} m0; eps Si, oxide = {EPS_SI}, {EPS_OX}")
print(f"N_inv, N_dep = {N_INV*1e14:.1e}, {N_DEP*1e14:.1e} cm^-2")
print(f"Xi_u = {XI_U} eV, C12/C11 = {C_RATIO}")
print(f"D_ac = {D_AC} eV; D_g, D_f = {D_G:.1e}, {D_F:.1e} eV/cm")
print(f"E_ph = {E_PH*1e3:.0f} meV, phonon number = {bose0:.4f}")
print(f"density = {RHO:.0f} kg/m^3, sound speed = {SOUND:.0f} m/s")
print(f"effective field = {FIELD*10:.3f} MV/cm")
print(f"first Airy zero magnitude = {-ai_zeros(1)[0][0]:.4f}")
lengths = (H2M / (2 * MZ * FIELD))**(1 / 3)
print(f"well lengths l (2fold, 4fold) = {lengths[0]:.3f}, "
      f"{lengths[1]:.3f} nm")
edges = base_layer['bottoms'] * 1e3
print(f"edges (2fold, 4fold) = {edges[0]:.1f}, {edges[1]:.1f} meV")
print(f"confinement splitting = {gap*1e3:.1f} meV")
ov = base_layer['overlap']
print(f"overlaps 22, 24, 44 = {ov[0,0]:.3f}, {ov[0,1]:.3f}, "
      f"{ov[1,1]:.3f} 1/nm")
print(f"DOS masses = {MD[0]:.3f}, {MD[1]:.4f} m0")
print(f"conductivity masses = {MC[0]:.3f}, {MC[1]:.4f} m0")
for s, run in zip(strains, runs):
    g = gains(first, run)
    print(f"strain {s*100:.1f} %: valley shift {strain_split(s)*1e3:.1f} meV,"
          f" E_F-E2 {(run['fermi']-edges[0]/1e3)*1e3:.1f} meV")
    print(f"  f2 {run['share'][0]:.4f}, f4 {run['share'][1]:.5f},"
          f" M {run['mass']:.4f} m0, mobility {run['mu']:.0f} cm2/Vs")
    print(f"  tau2 {run['tau'][0]*1e12:.4f} ps,"
          f" tau4 {run['tau'][1]*1e12:.4f} ps")
    print(f"  factors: mass {g['mass']:.4f}, mix {g['mix']:.4f},"
          f" life {g['life']:.4f}, total {g['total']:.4f}")
print(f"mass-factor limit, this layer = {limit:.4f}")
print(f"mass-factor limit, equal valleys = {3/(2+MT/ML):.4f}")
logs = [np.log(main[x]) / np.log(main['total']) * 100
        for x in ('mass', 'mix', 'life')]
print(f"log shares at 1 %: mass {logs[0]:.1f}, mix {logs[1]:.1f}, "
      f"life {logs[2]:.1f} %")
print(f"life factor if lifetimes change first = {main['life_first']:.4f}")
print(f"inter-ladder off: life {closed['life']:.4f}, "
      f"total {closed['total']:.4f}")
for s, layer, run in ((0, layers[0], first), (1, layers[-1], last)):
    probe = np.array([layer['bottoms'][0] + 2 * KT])
    full = relaxation_rate(0, probe, layer, run['fermi'])[0]
    part = full - relaxation_rate(0, probe, layer, run['fermi'],
                                  cross=0.0)[0]
    print(f"2fold rate at 2kT, {s} %: {full:.3e} 1/s, "
          f"inter-ladder {part:.3e} 1/s")
print("Neglected effects, gain factors at 1 % strain:")
for name, g in (("six subbands per ladder", many), ("Hartree", hart),
                ("D_f halved", weak), ("400 K", hot),
                ("with roughness", rough)):
    print(f"  {name}: mass {g['mass']:.3f}, mix {g['mix']:.3f}, "
          f"life {g['life']:.3f}, total {g['total']:.3f}")
print(f"Hartree, no strain: f2 {hart0['share'][0]:.3f}, "
      f"mobility {hart0['mu']:.0f} cm2/Vs")
print(f"roughness rms, length = {ROUGH_RMS}, {ROUGH_LEN} nm; "
      f"unstrained mobility {rough0['mu']:.0f} cm2/Vs")
print(f"roughness rates (2fold, 4fold) = {rough_rate[0]:.2e}, "
      f"{rough_rate[1]:.2e} 1/s")
print(f"nonparabolicity {ALPHA} 1/eV, low estimate: masses up "
      f"{(heavier[0]-1)*100:.1f}, {(heavier[1]-1)*100:.1f} %")
print(f"mass factor with those masses = {mass_np:.4f}")
print(f"unstrained f2 with Boltzmann statistics = {f2_boltz:.4f}")
print(f"oxide field = {oxide:.2f} MV/cm")
print("success")
```

Printed output:

```
T = 300 K, kT = 25.85 meV
ml, mt = 0.92, 0.19 m0; eps Si, oxide = 11.7, 3.9
N_inv, N_dep = 5.0e+12, 1.0e+12 cm^-2
Xi_u = 9.0 eV, C12/C11 = 0.39
D_ac = 12.0 eV; D_g, D_f = 8.0e+08, 8.0e+08 eV/cm
E_ph = 60 meV, phonon number = 0.1089
density = 2330 kg/m^3, sound speed = 9000 m/s
effective field = 0.541 MV/cm
first Airy zero magnitude = 2.3381
well lengths l (2fold, 4fold) = 0.915, 1.547 nm
edges (2fold, 4fold) = 115.8, 195.8 meV
confinement splitting = 80.1 meV
overlaps 22, 24, 44 = 0.456, 0.262, 0.270 1/nm
DOS masses = 0.190, 0.4181 m0
conductivity masses = 0.190, 0.3150 m0
strain 0.0 %: valley shift 0.0 meV, E_F-E2 10.9 meV
  f2 0.7597, f4 0.24032, M 0.2100 m0, mobility 924 cm2/Vs
  tau2 0.1177 ps, tau4 0.0717 ps
  factors: mass 1.0000, mix 1.0000, life 1.0000, total 1.0000
strain 0.2 %: valley shift 32.0 meV, E_F-E2 18.1 meV
  f2 0.9060, f4 0.09399, M 0.1974 m0, mobility 1149 cm2/Vs
  tau2 0.1326 ps, tau4 0.0703 ps
  factors: mass 1.0642, mix 1.0422, life 1.1211, total 1.2434
strain 0.5 %: valley shift 80.1 meV, E_F-E2 21.7 meV
  f2 0.9830, f4 0.01698, M 0.1913 m0, mobility 1324 cm2/Vs
  tau2 0.1448 ps, tau4 0.0694 ps
  factors: mass 1.0979, mix 1.0625, life 1.2281, total 1.4326
strain 1.0 %: valley shift 160.2 meV, E_F-E2 22.4 meV
  f2 0.9992, f4 0.00079, M 0.1901 m0, mobility 1371 cm2/Vs
  tau2 0.1481 ps, tau4 0.0692 ps
  factors: mass 1.1050, mix 1.0666, life 1.2584, total 1.4832
mass-factor limit, this layer = 1.1054
mass-factor limit, equal valleys = 1.3596
log shares at 1 %: mass 25.3, mix 16.4, life 58.3 %
life factor if lifetimes change first = 1.2279
inter-ladder off: life 0.9923, total 1.1618
2fold rate at 2kT, 0 %: 7.604e+12 1/s, inter-ladder 1.787e+12 1/s
2fold rate at 2kT, 1 %: 5.847e+12 1/s, inter-ladder 0.000e+00 1/s
Neglected effects, gain factors at 1 % strain:
  six subbands per ladder: mass 1.099, mix 1.063, life 1.235, total 1.442
  Hartree: mass 1.136, mix 1.061, life 1.262, total 1.522
  D_f halved: mass 1.105, mix 1.046, life 1.065, total 1.230
  400 K: mass 1.164, mix 1.099, life 1.367, total 1.748
  with roughness: mass 1.105, mix 1.070, life 1.148, total 1.357
Hartree, no strain: f2 0.698, mobility 877 cm2/Vs
roughness rms, length = 0.3, 1.5 nm; unstrained mobility 545 cm2/Vs
roughness rates (2fold, 4fold) = 5.70e+12, 9.76e+12 1/s
nonparabolicity 0.5 1/eV, low estimate: masses up 7.1, 9.2 %
mass factor with those masses = 1.1084
unstrained f2 with Boltzmann statistics = 0.8342
oxide field = 2.78 MV/cm
success
```
